Discharge of a Floating Gate by Fowler-Nordheim Tunnelling

A floating gate is a conductor surrounded by insulator. It is separated from silicon by a tunnel oxide of thickness d, area S and permittivity ε, and from a control gate by a thicker dielectric. Electrons stored on it can leave through the tunnel oxide into the silicon when the oxide field is high enough. Let F be the magnitude of the oxide field in the direction that drives electrons out of the floating gate, and J > 0 the magnitude of the current density they carry. The Fowler-Nordheim law is

J = A F² exp(−B/F),

with constants A and B. The problem is to find how the field decays while the gate discharges, and how far the answer can be trusted.

Assume fixed capacitances, a uniform field over the whole area S, constant voltages on all other terminals, no other leakage path and no change of charge trapped in the oxide. The silicon is at 0 V. Contact potentials and band bending in the silicon are neglected until part (f).

**(a) Find the differential equation for F. Allow for the capacitance between the floating gate and the control gate.**

Let Q be the charge on the floating gate (negative for excess electrons), V its voltage and V_cg the control-gate voltage. The charge is the sum of the charges on its capacitances:

Q = C_tun V + C_cg (V − V_cg) + C_other V.

Here C_other joins the gate to further terminals at 0 V. With C_T = C_tun + C_cg + C_other,

V = (Q + C_cg V_cg)/C_T.

Electrons are driven into the silicon when V is negative, so F = −V/d. Each departing electron makes Q less negative, hence

dQ/dt = +J S.

Since V_cg is constant,

dF/dt = −(1/d) dV/dt = −(1/(C_T d)) dQ/dt = −J S/(C_T d).

The tunnel capacitance is C_tun = εS/d, so S/d = C_tun/ε. Define the tunnel coupling ratio κ = C_tun/C_T. Then

dF/dt = −κJ/ε.

The bias affects the starting field but does not appear in the equation. The other capacitances do appear: they hold part of the charge, so a given lost charge changes the voltage less. The equation dF/dt = −J/ε belongs to κ = 1, a gate whose only capacitance is that of the tunnel oxide.

**(b) Solve for F(t) with F(0) = F0. Also find the charge passed and the shift of the threshold voltage.**

Inserting the current law gives

dF/dt = −(κA/ε) F² exp(−B/F).

The exponent suggests the variable u = B/F. By the chain rule,

du/dt = −(B/F²) dF/dt = (κAB/ε) exp(−u).

The factor F² has cancelled. Multiply by exp(u) and integrate from 0 to t:

exp(u) − exp(B/F0) = κABt/ε.

Take the logarithm and use F = B/u:

F(t) = B / ln[exp(B/F0) + κABt/ε].

At t = 0 the logarithm is B/F0 and F = F0. To check the rate, call the bracket E, so that ln E = B/F. Then

dF/dt = −[B/(ln E)²] (κAB/ε)/E = −(F²/B)(κAB/ε) exp(−B/F),

which is the original equation. The solution is therefore exact for the assumed current law and fixed capacitances. Solved for the time, it reads

t = (ε/(κAB)) [exp(B/F) − exp(B/F0)].

The charge that has left is ΔQ = C_T d (F0 − F). Per unit tunnel area, with C_T = εS/(κd),

ΔQ/S = ε(F0 − F)/κ.

The threshold voltage V_T is the control-gate voltage at which the floating gate reaches some fixed voltage V* that turns the transistor on. From V* = (Q + C_cg V_T)/C_T,

V_T = (C_T V* − Q)/C_cg.

Q rises by ΔQ, so V_T falls by ΔQ/C_cg. With α = C_cg/C_T,

threshold drop = d(F0 − F)/α.

**(c) Examine short and long times. When does the gate forget its starting field?**

Factor exp(B/F0) out of the bracket and define

τ0 = ε exp(B/F0)/(κAB).

The solution becomes

B/F = B/F0 + ln(1 + t/τ0).

For t ≪ τ0 the logarithm is t/τ0, so 1/F ≈ 1/F0 + t/(Bτ0), and to first order

F ≈ F0 − F0² t/(Bτ0) = F0 − κJ(F0)t/ε.

This is discharge at the constant initial current.

For t ≫ τ0, write the bracket as (κAB/ε)(t + τ0). Its logarithm is

B/F = ln(κABt/ε) + ln(1 + τ0/t) ≈ ln(κABt/ε) + τ0/t.

The starting field survives only in the small term τ0/t. Two gates with different F0 therefore approach the same field, provided both have passed their own τ0. Each further factor of ten in time adds a fixed amount to the reciprocal field:

Δ(1/F) = ln(10)/B per decade.

The current follows from exp(−B/F) = ε/[κAB(t + τ0)]:

J = εF²/[κB(t + τ0)].

At late times it falls nearly as 1/t, with a slow extra fall from F². Any real leakage path whose current decays more slowly will eventually take over.

The formula sends F to zero as t → ∞, but the current law fails before then, as part (d) shows.

**(d) Derive A and B for a triangular barrier at zero temperature. Find the first correction, and the condition under which the barrier is triangular.**

Let φ be the barrier height above the emitter's Fermi level, in volts, m_ox the electron mass in the oxide, and m0 the free-electron mass, taken for the emitter. Image forces are omitted. An electron whose energy of motion normal to the oxide lies eη below the Fermi level meets the barrier e(φ + η − Fx), which ends at x = (φ + η)/F. In the WKB approximation, with unit prefactor, its transmission is exp(−G), where

G = (2/ħ) ∫ √[2m_ox e(φ + η − Fx)] dx.

The integral of the square root of (φ + η − Fx) over the barrier is (2/3)(φ + η)^(3/2)/F. Therefore

G = (B/F)(1 + η/φ)^(3/2), B = 4√(2m_ox e) φ^(3/2)/(3ħ).

The current density is the sum over occupied states, with a factor 2 for spin:

J = 2e ∫ d³k/(2π)³ v_x exp(−G).

For the normal motion v_x dk_x = dE_x/ħ; for the transverse motion d²k = (2πm0/ħ²) dE_t. At zero temperature E_t runs from 0 to eη, and |dE_x| = e dη, so

J = [e³m0/(2π²ħ³)] ∫₀^∞ η exp(−G) dη.

The upper limit assumes an electron sea deep enough that its bottom does not matter. Near the Fermi level G ≈ B/F + cη, with c = 3B/(2Fφ). Since ∫₀^∞ η exp(−cη) dη = 1/c²,

J = [e³m0/(2π²ħ³)] [4F²φ²/(9B²)] exp(−B/F).

Insert B² = 32m_ox eφ³/(9ħ²). The second bracket becomes F²ħ²/(8m_ox eφ), and with h = 2πħ

A = e²m0/(16π²ħ m_ox φ) = e²m0/(8πh m_ox φ).

This derivation lets G depend on the normal energy alone. If transverse momentum is conserved at the interface, a transverse energy E_t in the emitter becomes E_t m0/m_ox in the oxide, which raises the barrier by E_t(m0/m_ox − 1). To leading order this multiplies A by m_ox/m0 and leaves B unchanged. Part (f) gives the size of the effect.

The next term in G is (B/F)(3/8)η²/φ². With the weight η exp(−cη), the mean of η² is 6/c², so the mean of this term is

(B/F)(3/8)(6/φ²)(4F²φ²/(9B²)) = F/B.

To first order the current is multiplied by 1 − F/B.

At the Fermi level the triangle ends inside the oxide if φ/F < d, that is, if Fd > φ. Otherwise the integral stops at x = d, and its value is (2/(3F))[φ^(3/2) − (φ − Fd)^(3/2)]. The exponent is then

G = (B/F)[1 − (1 − Fd/φ)^(3/2)].

This is smaller than B/F, so below Fd = φ the triangular law gives too small a current.

**(e) An 8 nm SiO2 tunnel oxide is erased with the control gate held at −10 V. Initially the stored charge contributes −2 V to the floating gate. Take φ = 3.1 V, m_ox = 0.42 m0, relative permittivity 3.9, κ = 0.4, α = 0.6 and S = 0.01 µm². Find the state after 10 ms.**

These are rough typical values. The starting voltage is

V = −2 + 0.6 × (−10) = −8 V,

so F0 = 8 V/8 nm = 10 MV/cm. The formulas of part (d) give A = 1.184 × 10⁻⁶ A/V² and B = 241.6 MV/cm, hence B/F0 = 24.163. With ε = 3.453 × 10⁻¹³ F/cm,

ε/(κAB) = 3.018 × 10⁻¹⁵ s,

τ0 = 3.018 × 10⁻¹⁵ s × exp(24.163) = 9.41 × 10⁻⁵ s.

After 10 ms, t/τ0 = 106.3, and

B/F = 24.163 + ln(107.3) = 28.84,

F = 241.63/28.84 = 8.38 MV/cm.

The field has fallen by 1.62 MV/cm. The threshold drop and the charge passed are

(8 × 10⁻⁷ cm)(1.621 × 10⁶ V/cm)/0.6 = 2.16 V,

(3.453 × 10⁻¹³ F/cm)(1.621 × 10⁶ V/cm)/0.4 = 1.40 µC/cm².

On this area that is 874 electrons. The current density has dropped from 3.8 × 10⁻³ to 2.5 × 10⁻⁵ A/cm², a factor of about 150, while the field has fallen by 16 %.

The course of the erase is:

t = 0.1 ms: F = 9.71 MV/cm, threshold drop 0.39 V
t = 1 ms: F = 9.08 MV/cm, threshold drop 1.23 V
t = 10 ms: F = 8.38 MV/cm, threshold drop 2.16 V
t = 100 ms: F = 7.76 MV/cm, threshold drop 2.99 V
t = 1 s: F = 7.23 MV/cm, threshold drop 3.70 V

The stored −2 V accounts for a threshold drop of 2 V/0.6 = 3.33 V. At 1 s the gate has therefore passed neutrality and carries a net positive charge, because the negative control gate keeps driving electrons out.

A direct numerical integration of the number of excess electrons, using the two capacitances and the bias, agrees with the formula from 1 µs to 1 s to about one part in 10¹⁰. In that integration 1/F grows by 0.009526 cm/MV between 0.1 and 1 s, against ln(10)/B = 0.009530 cm/MV. Starting from 11 instead of 10 MV/cm changes the field at 10 ms from 8.3786 to 8.3810 MV/cm, a relative change of 0.03 %.

Setting κ = 1 at the same F0 would give 8.12 MV/cm at 10 ms. The error in the field is 3 %, but the fall in field, which sets the threshold shift, is overestimated by 16 %.

**(f) Judge the main omissions for this cell. Does the law also describe a cell at rest?**

The logarithm makes the late field insensitive to the size of the current. If J were multiplied by a constant g, κ would in effect be replaced by gκ, and B/F would grow by ln g at late times. The threshold shift is less forgiving, because it depends on the difference F0 − F.

*Image force.* An electron leaving the gate polarizes it, which lowers and rounds the barrier. With a rough refractive index of 1.46 for the oxide, and the prefactor A left unchanged, the WKB exponent at F0 falls to 0.897 of its plain value and the current rises by a factor of 12. A constant factor of that size would give F = 241.63/(28.83 + 2.50) = 7.71 MV/cm at 10 ms. Solving the discharge with the corrected exponent gives 7.70 MV/cm. The threshold drop becomes 3.1 V instead of 2.2 V. These figures treat the gate as a perfect metal. For silicon taken as a dielectric of relative permittivity 11.7, the image is weaker by the factor (11.7 − 1.46²)/(11.7 + 1.46²) = 0.69. The current then rises by a factor of about 6 and the threshold drop is 2.8 V. If A and B are instead fitted to measured currents with the plain law, they already absorb much of this effect, and adding it again would count it twice.

*Temperature and emitter.* At zero temperature the full energy integral at F0 gives 0.962 of the Fowler-Nordheim current, close to 1 − F/B = 0.959. Thermal occupation raises the ratio to 1.13 at 300 K and 1.21 at 358 K. The fields at 10 ms are then 8.33 and 8.30 MV/cm.

Heavily doped n-type silicon has a shallow electron sea, about 0.07 eV deep at 10²⁰ cm⁻³, and six anisotropic valleys. A rough estimate at 300 K lets all valleys tunnel alike, ignoring conservation of transverse momentum. With the zero-temperature depth of 0.0725 eV it gives 0.79 of the plain current at F0 and a field of 8.37 MV/cm at 10 ms. At 300 K the same doping puts the Fermi level only 0.063 eV above the band edge, and the figures become about 0.7 and 8.40 MV/cm. Either way the field at 10 ms lies within 0.03 MV/cm of the plain result, because the ratio to the plain current rises as the field falls and is close to 1 at 8.4 MV/cm. Two effects work in this direction. As F falls, c grows, so the missing deep states matter less, and the thermally occupied states above the Fermi level count for more.

This estimate keeps the bulk depth of the sea up to the surface. In fact the erase field draws extra electrons to the emitting surface. A Thomas-Fermi estimate, which ignores their quantum confinement, makes the sea about 0.2 eV deep there. The current at F0 is then about 1.9 times the plain one, and the field at 10 ms is about 8.2 MV/cm. Both estimates hold φ at 3.1 V above the Fermi level. The usual barrier value for silicon and SiO2 is measured from the conduction-band edge instead. With that barrier fixed, a deeper sea raises the Fermi level and lowers φ. A reduction of φ by 0.2 V lowers B/F0 by 2.3, which alone raises the current about tenfold. The figures above therefore show the effect of the depth of the sea at fixed φ, not the current of a real silicon gate.

*Transverse momentum.* If it is conserved for the emitter of part (d), the current is multiplied by 0.42. The field at 10 ms becomes 8.64 MV/cm and the threshold drop 1.8 V. The unit prefactor of the transmission is a simplification of similar size. For the plain triangular barrier at F0, matching the waves at a sharp interface multiplies the transmission at the Fermi level by a factor that depends on the emitter. With ψ and ψ′/m continuous, it is about 0.4 for heavy silicon electrons (mass 0.98 m0) in a sea 0.07 eV deep, and nearly 2 for free electrons in a sea 5 to 10 eV deep. It also depends on the matching rule: with ψ and ψ′ continuous the values are about 0.9 and 1.3 to 1.6.

*Contact potential.* Between an n-type gate and p-type silicon it is roughly 1 V and opposes this erase. If the floating gate again starts at V = −8 V, F0 becomes 8.75 MV/cm, and the field at 10 ms is 8.31 MV/cm, within 1 % of the earlier value. The threshold drop, however, is

(8 × 10⁻⁷ cm)(0.444 × 10⁶ V/cm)/0.6 = 0.59 V,

not 2.16 V. This start has fewer stored electrons than part (e). Keep instead the charge and terminal voltages of part (e), with a control gate of the same material as the floating gate. The contact potential then also shifts V by −κ × 1 V = −0.4 V. The oxide starts with 8.4 − 1 = 7.4 V, so F0 = 9.25 MV/cm, and the same formulas give 8.36 MV/cm at 10 ms and a threshold drop of 1.2 V. For a real cell this offset must be included in F0. So must the band bending at the two silicon surfaces, which these figures leave out. It too takes voltage from the oxide and so lowers F0. A classical estimate at 300 K gives about 0.15 V in the gate and 0.27 V in a substrate doped 5 × 10¹⁷ cm⁻³, which brings F0 to about 8.9 MV/cm and the threshold drop to about 0.8 V.

*Trapped charge.* A sheet of N trapped electrons per area at mid-oxide makes the field jump by eN/ε. At fixed gate voltage the average field is unchanged, so the field at the emitting side falls by eN/(2ε). For N = 10¹² cm⁻² this is 0.23 MV/cm. At late times the emitting field returns to nearly the same value, so the gate keeps an extra 0.23 MV/cm × 8 nm = 0.19 V, which raises the threshold by 0.19 V/α = 0.3 V. If the tunnel oxide lies over the channel, as in a planar flash cell, the trapped electrons also raise the turn-on voltage V* by eNd/(2ε) = 0.19 V. This adds another 0.3 V, so the threshold ends 0.6 V higher.

*Other limits of the erase.* At 10 ms the interpoly dielectric, taken as 14 nm of oxide with the same barrier, carries 2.4 MV/cm. Its tunnelling exponent is 103, against 29 in the tunnel oxide, so its leakage is negligible in this model. One electron changes the tunnel field by 0.0019 MV/cm and the current by about 0.5 % at the start and 0.7 % at 10 ms, so a continuous charge is adequate for the mean discharge. A rough charge to breakdown of 10 C/cm² corresponds to 7 × 10⁶ such erases. This is a count of charge, not a prediction of lifetime, since trapping and leakage can spoil a cell earlier.

*The real case.* The oxide thickness, coupling ratios and millisecond erase time are of the order found in planar flash memory cells. The starting field is high, as an erase requires, and lies close to the breakdown field of SiO2, of order 10 MV/cm, so the oxide bears it only for short pulses. The assumption that cycling breaks most directly is that of a fixed, trap-free oxide. Its electrostatic part moves the threshold by the 0.6 V found above for 10¹² cm⁻². Leakage through stress-induced traps is not sized here, because it needs a model of the traps.

*The cell at rest.* Return the control gate to 0 V with the original charge still stored. Then V = −2 V and F = 2.5 MV/cm, again without the contact potential. The triangular barrier requires F > φ/d = 3.9 MV/cm, so the law of part (b) does not apply. The triangular exponent would be 96.65; the trapezoid gives 76.22. The exponential factor alone is thus larger by exp(20.43), about 7 × 10⁸.

Even so, direct tunnelling is extremely slow. Keeping the prefactor AF² as a rough estimate, the initial discharge time is

εF/(κJ) = [ε/(κAB)] (B/F) exp(76.22) ≈ 4 × 10²⁰ s,

or about 10¹³ years. Including the image forces at both oxide surfaces and the full energy integral shortens this to about 10¹⁰ years at temperatures up to about 400 K, which is still far beyond any storage time. At 250 °C thermally excited electrons dominate and the time falls to about 10⁴ years. Within this model, a loss of charge noticeable after a few years cannot come from tunnelling through the intact oxide. It would need another path, such as traps.

The main values are in the numerical output.

Computed values

```
barrier 3.1 eV, oxide mass 0.42 m0, eps_r 3.9
oxide thickness 8.0 nm, area 0.010 um2
kappa 0.4, alpha 0.6 (no unit)
control gate -10.0 V, stored charge -2.0 V
A = 1.1839e-06 A/V2
B = 241.63 MV/cm
eps = 3.4531e-13 F/cm
starting field F0 = 10.000 MV/cm, B/F0 = 24.163
eps/(kappa A B) = 3.0178e-15 s
tau0 = 9.4058e-05 s
J at start = 3.7985e-03 A/cm2
t=1e-06 s: F=9.9956 MV/cm, J=3.755e-03 A/cm2, VT drop=0.006 V, F(kappa=1)=9.9892 MV/cm
t=1e-04 s: F=9.7090 MV/cm, J=1.735e-03 A/cm2, VT drop=0.388 V, F(kappa=1)=9.4906 MV/cm
t=1e-03 s: F=9.0781 MV/cm, J=2.691e-04 A/cm2, VT drop=1.229 V, F(kappa=1)=8.7929 MV/cm
t=1e-02 s: F=8.3786 MV/cm, J=2.485e-05 A/cm2, VT drop=2.162 V, F(kappa=1)=8.1221 MV/cm
t=1e-01 s: F=7.7612 MV/cm, J=2.150e-06 A/cm2, VT drop=2.985 V, F(kappa=1)=7.5394 MV/cm
t=1e+00 s: F=7.2269 MV/cm, J=1.866e-07 A/cm2, VT drop=3.697 V, F(kappa=1)=7.0341 MV/cm
largest relative gap, circuit to law: 9.6e-11
10 ms recovered by quadrature: 10.000000 ms
1/F step, 0.1 to 1 s, circuit: 0.009526 cm/MV
ln(10)/B: 0.009530 cm/MV
late-time estimate of J at 1 s: 1.866e-07 A/cm2
F at 10 ms from start 11.0 MV/cm: 8.3810 MV/cm
cold supply integral / FN current at F0: 0.9618
1 - F0/B: 0.9586
Neglected effects:
n+ Si: doping 1e+20 cm-3, Fermi energy 0.0725 eV
n+ Si: six-valley transverse mass sum 2.106 m0
300 K emission: J/J_FN at F0 = 1.129, F(10 ms) = 8.326 MV/cm
358 K emission: J/J_FN at F0 = 1.212, F(10 ms) = 8.298 MV/cm
shallow n+ Si sea, six valleys, 300 K: J/J_FN at F0 = 0.787, F(10 ms) = 8.373 MV/cm
image force: J/J_FN at F0 = 12.147, F(10 ms) = 7.696 MV/cm
image exponent / plain exponent at F0: 0.8967
contact potential 1.0 V: F0 = 8.75, F(10 ms) = 8.306 MV/cm
1e+12 cm-2 trapped electrons at mid-oxide: cathode field lower by 0.232 MV/cm
charge passed in 10 ms: 1.400 uC/cm2
rough charge to breakdown 10 C/cm2 = 7.1e+06 erases
electrons removed in 10 ms: 874
field step per electron: 0.00186 MV/cm
interpoly 14 nm at 10 ms: 3.30 V, 2.36 MV/cm, exponent 102.6
tunnel exponent at 10 ms: 28.84
triangular barrier needs F > 3.875 MV/cm
time to reach that limit under bias: 1.15e+05 years
at rest, control gate at 0 V: F = 2.50 MV/cm
exponent at rest: triangle 96.65, trapezoid 76.22
```
